\section*{Diffuse rods from one-layer coherent platelets in an fcc crystal}

\section*{1. Result and conventions}

A crystal of host atoms A contains $N_p$ parallel platelets. Each is a disc of diameter $D$, one (001) atomic layer thick, whose $M$ sites are all occupied by solute atoms B. The platelets are coherent: they use the sites of the host lattice. If all atoms sit exactly on those sites and the platelets are dilute and randomly placed, the scattering away from Bragg points is
\begin{equation}
I_{\rm diff}(\mathbf q)=N_p\,|\Delta f(q)|^2\,|S(\mathbf q_\parallel)|^2,
\qquad
S=\sum_{\mathbf R\in{\rm disc}}e^{-i\mathbf q_\parallel\cdot\mathbf R}.
\label{main}
\end{equation}
Here $\Delta f=f_B-f_A$ is the difference of the atomic form factors, and $\mathbf q_\parallel$ is the part of $\mathbf q$ in the platelet plane. Because $S$ does not contain $q_z$, the intensity lies on rods along the platelet normal $z$. At a distance $\kappa$ from a rod axis,
\begin{equation}
|S|^2\simeq M^2\left[\frac{2J_1(x)}{x}\right]^2,\quad x=\frac{\kappa D}{2},
\qquad \Delta\kappa_{\rm FWHM}=\frac{6.465}{D}.
\label{width}
\end{equation}

The convention is $q=2\pi/\text{wavelength}$; for $q/2\pi$ the constant becomes $1.03$. Intensity is in units of the scattering from one free electron. Scattering is elastic and kinematic, meaning that each X-ray photon is scattered at most once. ``Chemical'' scattering is the part due to $\Delta f$ alone. Atomic displacements add a second part, which is treated in section 7 and is not small near Bragg points.

\section*{2. Averaging over platelet positions}

Take $N$ lattice sites with periodic boundaries, and let $\mathbf r_p$ be the centre of platelet $p$. Put an A atom on every site, then add $\Delta f$ wherever there is a B atom:
\begin{equation}
A(\mathbf q)=f_A L(\mathbf q)+\Delta f\,S\,T,\qquad
L=\sum_{\mathbf R}e^{-i\mathbf q\cdot\mathbf R},\quad
T=\sum_p e^{-i\mathbf q\cdot\mathbf r_p}.
\end{equation}

At a Bragg point every phase factor is 1, so $L=N$, $S=M$ and $T=N_p$. With $c=N_pM/N$, the fraction of sites held by solute,
\begin{equation}
A=N(f_A+c\,\Delta f).
\end{equation}
The Bragg peaks therefore see the average atom. At any other $\mathbf q$ allowed by the periodic boundaries $L=0$, and
\begin{equation}
I=|\Delta f|^2|S|^2\langle|T|^2\rangle,\qquad
\langle|T|^2\rangle=N_p+N_p(N_p-1)\langle e^{-i\mathbf q\cdot\mathbf r}\rangle .
\label{T}
\end{equation}
The first term comes from $p=p'$. In the second, $\mathbf r$ is the separation of two different platelets. If all separations are equally likely, the average is $L/N=0$, and \eqref{main} follows.

Platelets cannot overlap, so a set of $N_E$ separations, including zero, is forbidden. Let $E(\mathbf q)$ be the sum of $e^{-i\mathbf q\cdot\mathbf r}$ over this set. The allowed separations are all $N$ minus the forbidden ones, and the sum over all $N$ vanishes:
\begin{equation}
\langle e^{-i\mathbf q\cdot\mathbf r}\rangle=\frac{0-E}{N-N_E}
\;\Rightarrow\;
I=N_p|\Delta f|^2|S|^2\left[1-\frac{(N_p-1)E}{N-N_E}\right].
\label{excl}
\end{equation}
For two platelets this is exact. For many it holds to leading order in their density, because a third platelet also influences the separation of a pair.

Two limits show what the bracket does.

\emph{Single atoms.} For $M=1$ we have $S=1$ and $N_E=E=1$, and the allowed separations are equally likely for any $N_p$. Then
\begin{equation}
I=N_p|\Delta f|^2\,\frac{N-N_p}{N-1}\simeq N\,c(1-c)|\Delta f|^2 .
\end{equation}
This is the Laue scattering of a random alloy, which has no rods.

\emph{Large discs.} Two coplanar discs overlap when their centres are closer than $D$. The forbidden area is $\pi D^2$, four times the disc area, so $N_E\to4M$. On a rod axis all forbidden in-plane separations have phase factor 1, hence $E=N_E$ and the bracket tends to $1-4c$. For a crystal with platelets of a single orientation, the dilute formula thus needs $4c\ll1$ on a rod axis.

\section*{3. Where the rods are}

The sites of an fcc (001) layer are $\mathbf R=\tfrac a2(i+j,\,i-j)$ with integer $i,j$. They form a square lattice with area $A_s=a^2/2$ per site. Write $\mathbf q=(2\pi/a)(h,k,l)$. Then
\begin{equation}
\mathbf q_\parallel\cdot\mathbf R=\pi\left[(h+k)i+(h-k)j\right].
\end{equation}
All sites scatter in phase when $h+k$ and $h-k$ are both even, that is, when $h$ and $k$ are integers of equal parity. These $(h\,k)$ label the rods, and $l$ is free.

The Bragg points of an fcc crystal have $h,k,l$ all even or all odd. Every Bragg point therefore lies on a rod, and along each rod the Bragg points are two units of $l$ apart. The rod $(1\,1\,l)$ meets them at $l=\pm1,\pm3,\dots$, so the point $(1\,1\,0)$ is midway between two of them.

\section*{4. Profile and width}

Let $t(\boldsymbol\rho)$ be 1 inside the disc and 0 outside. The density of lattice points has the Fourier series
\begin{equation}
\sum_{\mathbf R}\delta(\boldsymbol\rho-\mathbf R)=\frac1{A_s}\sum_{\mathbf g}e^{i\mathbf g\cdot\boldsymbol\rho},
\end{equation}
where $\mathbf g$ runs over the rod positions. Multiplying by $t\,e^{-i\mathbf q_\parallel\cdot\boldsymbol\rho}$ and integrating gives
\begin{equation}
S=\frac1{A_s}\sum_{\mathbf g}F(\mathbf q_\parallel-\mathbf g),\qquad
F(\boldsymbol\kappa)=\int_{\rm disc}e^{-i\boldsymbol\kappa\cdot\boldsymbol\rho}\,d^2\rho .
\end{equation}
Near one rod its own term dominates if $D$ is much larger than the site spacing. The angular integral of the phase is $2\pi J_0(\kappa\rho)$. With $(xJ_1)'=xJ_0$ and $x=\kappa D/2$,
\begin{equation}
F=2\pi\int_0^{D/2}J_0(\kappa\rho)\,\rho\,d\rho
=\frac{2\pi}{\kappa^2}\,xJ_1(x)=\frac{\pi D^2}{4}\,\frac{2J_1(x)}{x}.
\end{equation}
Since $M\simeq\pi D^2/(4A_s)$, this is the profile in \eqref{width}. Half intensity requires
\begin{equation}
\frac{J_1(x)}{x}=\frac1{2\sqrt2}\quad\Rightarrow\quad x=1.61634 .
\end{equation}
The half width is $\kappa=2x/D$, and the full width is $4x/D=6.465/D$.

The inverse dependence on size holds for any fixed shape, because $\kappa$ enters through the product $\kappa D$. The constant depends on the shape. For a square platelet of side $L$, a scan parallel to an edge gives $[\sin y/y]^2$ with $y=\kappa L/2$. Its first zero is at $\kappa=2\pi/L$, while a disc has its first zero at $\kappa=2\times3.832/D$.

\section*{5. Integrated intensity}

Integrate $|S|^2$ over one two-dimensional reciprocal cell, whose area is $(2\pi)^2/A_s$. Terms with $\mathbf R\ne\mathbf R'$ integrate to zero, and the $M$ diagonal terms remain:
\begin{equation}
\int|S|^2d^2q=\sum_{\mathbf R,\mathbf R'}\int e^{-i\mathbf q\cdot(\mathbf R-\mathbf R')}d^2q
=M\frac{(2\pi)^2}{A_s}.
\label{sum}
\end{equation}
Dividing by the peak value $M^2$ gives an equivalent cross-section of the rod,
\begin{equation}
\Omega=\frac{(2\pi)^2}{MA_s}=\frac{(2\pi)^2}{\text{platelet area}}=\frac{16\pi}{D^2}\quad\text{(disc)} .
\label{area}
\end{equation}
The middle form holds for every platelet shape. A uniform spot of area $\Omega$ would have diameter $8/D$; this exceeds $6.465/D$ because the disc profile is not a uniform spot: intensity also lies in the flanks of the central peak beyond half maximum and in weak outer rings.

The share of intensity within a given radius follows from $J_0'=-J_1$ and $J_1'=J_0-J_1/x$:
\begin{equation}
\frac{d}{dx}(J_0^2+J_1^2)=-2J_0J_1+2J_1\left(J_0-\frac{J_1}{x}\right)=-\frac{2J_1^2}{x}.
\end{equation}
Hence, with $\kappa=2x/D$,
\begin{equation}
\frac1\Omega\int_0^{\kappa_X}\!\left[\frac{2J_1}{x}\right]^2 2\pi\kappa\,d\kappa
=2\int_0^X\frac{J_1^2}{x}dx=1-J_0^2(X)-J_1^2(X).
\end{equation}
At the first dark ring $J_1=0$ and the share is $1-J_0^2=0.838$.

Equation \eqref{sum} also shows what clustering does at fixed solute content. The mean of $|S|^2$ per solute atom remains 1, as for isolated atoms. Clustering gathers this intensity into rods whose peak per solute atom is $M$.

\section*{6. More layers and incomplete occupation}

\emph{Thickness.} Successive fcc (001) layers are $a/2$ apart in $z$ and shifted sideways by $(a/2,0)$. On a rod axis each further layer adds the phase
\begin{equation}
\theta=\pi(h+l).
\end{equation}
For $n$ equal discs stacked in this way, the geometric series gives
\begin{equation}
|S_n|^2=|S|^2\left|\sum_{m=0}^{n-1}e^{-im\theta}\right|^2
=|S|^2\,\frac{\sin^2(n\theta/2)}{\sin^2(\theta/2)} .
\end{equation}
At Bragg positions the factor is $n^2$. Midway between them $\theta$ is an odd multiple of $\pi$, and the factor is 0 for even $n$ and 1 for odd $n$. The ratio of midpoint to maximum is thus 1 for one layer, 0 for two and $1/9$ for three. A geometric factor constant in $l$ belongs to the single layer.

\emph{Occupation.} Let each platelet site hold B with probability $p$, independently of the others. The mean product of two occupation numbers is $p^2$ for different sites and $p$ for the same site. Therefore
\begin{equation}
\langle|S|^2\rangle=p^2\left(|S|^2-M\right)+pM=p^2|S|^2+p(1-p)M .
\end{equation}
The rod becomes weaker but keeps its width, and a flat background appears.

\section*{7. Displacements along the normal}

Atoms of different size move the neighbouring host planes. Suppose that plane $n$ above or below a platelet moves towards it by an amount that decays with distance:
\begin{equation}
u_n=-\mathrm{sgn}(n)\,u_1r^{|n|-1},\qquad n\neq0,\quad 0<r<1 .
\end{equation}
In this model the shift is uniform across the disc and zero outside it, and each platelet is treated as if it were alone, so overlap of the displacements from different platelets is ignored. The number of displaced atoms is taken to be $M$ in every plane. Subtracting the perfect host, which contributes nothing off the Bragg points, leaves an amplitude per column of $\Delta f+f_Ag$ on a rod axis, with
\begin{equation}
g=\sum_{n\ne0}e^{-in\theta}\left(e^{-iq_zu_n}-1\right)
=2\sum_{n\ge1}\left[\cos(n\theta+q_zu_n)-\cos n\theta\right].
\label{g}
\end{equation}
The second form pairs $n$ with $-n$ and uses $u_{-n}=-u_n$. To first order in $q_zu_1$ the bracket is $-q_zu_n\sin n\theta$. Since $u_n$ is negative for $n>0$,
\begin{equation}
g\simeq2q_zu_1\sum_{n\ge1}r^{n-1}\sin n\theta
=2q_zu_1\,{\rm Im}\,\frac{e^{i\theta}}{1-re^{i\theta}}
=\frac{2q_zu_1\sin\theta}{1-2r\cos\theta+r^2}.
\label{first}
\end{equation}
Relative to purely chemical scattering, the intensity changes by the factor
\begin{equation}
\mathcal R=\left|1+\frac{f_A\,g}{\Delta f}\right|^2 .
\end{equation}

Just below a Bragg point with $l>0$, $\sin\theta<0$; just above it, $\sin\theta>0$. To this order, for $\Delta f>0$ and planes drawn inwards, $\mathcal R$ is therefore larger on the high-$l$ side of the Bragg point than at the same distance on the low-$l$ side. The asymmetry comes from interference between the chemical and displacement amplitudes: the cross term $2f_Ag/\Delta f$ in $\mathcal R$ has opposite signs on the two sides. It does not mean that all plane spacings are smaller. Only the gap next to the platelet shrinks, while the host gaps beyond it widen slightly. Very close to Bragg points with larger $l$, where $q_zu_1$ is no longer small, higher orders can reverse the asymmetry. The denominator is smallest at the Bragg point, where it equals $(1-r)^2$, so slowly decaying displacements act most strongly nearby.

At $q_z=0$ the result is simpler. Then $\mathbf q\cdot\mathbf u=0$ for any displacement along $z$, whatever its size or lateral form. The point $(1\,1\,0)$ has $q_z=0$ and is not a Bragg point. For platelets with normal $z$, a cut through it in the plane $l=0$ gives the chemical profile, provided that in-plane displacements and multiple scattering are negligible and that the diffuse background from thermal motion is small or has been subtracted.

\section*{8. Example: copper platelets in aluminium}

The inputs are rough typical values for an aged aluminium--copper alloy: $a=0.405$ nm, $D=6$ nm and 1.7 atomic per cent Cu. All copper is placed in platelets, shared equally among the three cube orientations, so $c=0.017/3=0.00567$ for each.

\emph{Size and number.} The site area is $a^2/2=0.0820$ nm$^2$. The disc area divided by this is 344.8, while counting lattice sites gives $M=349$. With $4/a^3$ atoms per volume, the platelet density is
\begin{equation}
\frac{0.017\times4/a^3}{349}=2.9\times10^{18}\ {\rm cm^{-3}} .
\end{equation}

\emph{Width.} Equation \eqref{width} gives
\begin{equation}
\Delta\kappa=\frac{6.465}{6\ {\rm nm}}=1.08\ {\rm nm^{-1}}=0.069\,\frac{2\pi}{a}.
\end{equation}
Direct lattice sums, scanned along $x$, give width times diameter as 6.36, 6.42 and 6.49 for $D=3$, 6 and 12 nm. For these three diameters the law holds within 2 per cent. For $D=6$ nm the small difference is a matter of counting: 349 sites correspond to a disc $\sqrt{349/344.8}=1.006$ times wider, which lowers the product from 6.465 to 6.43.

\emph{Strength.} The form factors come from nonrelativistic unrestricted Hartree--Fock calculations of the free atoms in the def2-SVP basis. They omit correlation, relativity, bonding and anomalous dispersion. At $(1\,1\,0)$ they are 24.51 for Cu and 9.57 for Al, so $|\Delta f|^2=223$. The last digits are not converged with respect to the basis: def2-QZVP gives 24.48 and 9.58, which lowers $|\Delta f|^2$ to 222 and the peak value below from 441 to 439. The static peak per atom of the crystal, for one orientation, is
\begin{equation}
cM|\Delta f|^2=0.00567\times349\times223=441\ \text{electrons}^2 .
\end{equation}
Spreading the same $c|\Delta f|^2$ evenly over the cell would give 1.26, smaller by the factor $M$.

\emph{Variation along the rod.} From $l=0$ to $l=2$, $|\Delta f|^2$ falls from 223 to 143. An rms thermal displacement of 0.010 nm along each axis, taken equal for both species, multiplies the rod intensity by $e^{-q^2u_T^2}$, which is 0.953 at $l=0$ and 0.866 at $l=2$. Together the two changes reduce the chemical rod intensity by 42 per cent. Thermal motion also adds a diffuse background, which is left out here. The rod is uniform in its geometric factor, not in its measured intensity.

\emph{Displacements.} Take $u_1=0.020$ nm and a decay length of 3 nm, so that $r=e^{-0.2025/3}=0.935$. At $l=0.8$, $q_z=12.4$ nm$^{-1}$ and $\theta=1.8\pi$, and \eqref{first} gives
\begin{equation}
g\simeq\frac{2(12.4)(0.020)(-0.588)}{0.361}=-0.81,\qquad
\mathcal R\simeq\left(1-\frac{9.14\times0.81}{14.41}\right)^2=0.24 .
\end{equation}
The full sum \eqref{g} gives 0.25. At $l=1.2$, on the other side of the Bragg point, it gives 3.1. The chemical formula is then wrong by factors of four and three, although $u_1$ is only a tenth of the layer spacing.

At $l=2$ the first-order term vanishes, yet $\mathcal R=1.28$. The cause is the second-order term. With $\theta$ an odd multiple of $\pi$, \eqref{g} becomes
\begin{equation}
g\simeq\sum_{n\ge1}(-1)^{n-1}(q_zu_n)^2=\frac{(q_zu_1)^2}{1+r^2}=0.21,
\end{equation}
which yields $\mathcal R\simeq1.29$. Contributions from alternate planes nearly cancel in this sum, so the value is sensitive to how atoms at the disc rim are counted: the odd planes hold only 332 sites inside the same circular outline, and using that count lowers $\mathcal R$ to about 1.17. A midpoint between Bragg points is free of the first-order effect, and $l=0$ is free of the higher orders too.

\section*{9. Reading a diameter from a measured width}

\emph{Spread of sizes.} A platelet contributes $M^2\propto D^4$ to the peak and $M\propto D^2$ to the integrated intensity. Applying \eqref{area} to a mixture returns
\begin{equation}
D_{\rm area}=\left(\frac{\langle D^4\rangle}{\langle D^2\rangle}\right)^{1/2}.
\end{equation}
For a log-normal distribution with median $D_0$ and standard deviation $s$ of $\ln D$, $\langle D^k\rangle=D_0^ke^{k^2s^2/2}$. The ratio is $D_0^2e^{6s^2}$, and $D_{\rm area}=D_0e^{3s^2}$. With $D_0=6$ nm and $s=0.3$ this is 7.9 nm. The width at half maximum, read with \eqref{width}, gives 8.8 nm, which is 47 per cent above the median. Both measures favour large platelets.

\emph{Smaller corrections.} Counting forbidden separations gives $N_E/M=3.85$, near the limit 4, so exclusion between parallel platelets, taken alone, lowers the peak by $0.00567\times3.85=2.2$ per cent and, because $E$ falls off faster than $S$ away from the axis, widens the rod by about 1.2 per cent. Exclusion between different orientations is left out, although perpendicular platelets of this size and density would often cross if placed at random. Each of the other two orientations contributes little at $(1\,1\,0)$, because that point is not on their rods: $2\times10^{-4}$ of the peak for this 349-site disc. The value depends on the sites at the rim and stayed below $10^{-3}$ for 200 sampled discs of 5.5 to 6.5 nm with random centres. An occupation $p=0.8$, with platelet number and diameter held fixed, reduces the rod to $p^2=0.64$ of its strength. The flat part is then $7\times10^{-4}$ of the rod peak.

\emph{The real alloy.} Aluminium--copper alloys aged at low temperature contain copper-rich platelets on the cube planes, known as Guinier--Preston zones, with diameters of several nanometres. The chosen diameter and composition are in that regime. One assumption that such an alloy breaks is that of undisplaced atoms; in the model above this changes the intensity at the listed points near $(1\,1\,1)$ by factors from 0.25 to 3.1, and by more closer to the Bragg point, where the rod almost vanishes near $l=0.885$ and is about 14 times stronger at $l=1.02$. Some copper also stays in solution, which leaves less of it for the platelets. For a continuous disc outline, the displacement model leaves the rod width unchanged because its shifts have the same lateral outline as the disc; the discrete sites at the rim cause small deviations, which grow where the chemical and displacement amplitudes nearly cancel. A real strain field spreads sideways, and its effect on the width near Bragg points is not calculated here. For a diameter, the cut at $(1\,1\,0)$ is the safer choice under the conditions of section 7, if scattering from displacements around the other two platelet orientations is also small there, after correction for instrument resolution and with the size weighting kept in mind. The computed values are collected in the numerical output below.

\section*{Calculated quantities}
\begin{verbatim}
lattice constant a = 0.405 nm
platelet diameter D = 6.0 nm
Cu atomic fraction = 0.017
Cu fraction per orientation = 0.00567
layer spacing a/2 = 0.2025 nm
area per layer site = 0.08201 nm^2
sites in platelet M (lattice count) = 349
disc area / site area = 344.8
platelets, all orientations = 2.93e+18 cm^-3
half-intensity root x = 1.61634
width constant 4x = 6.4654
rod FWHM, formula = 1.0776 nm^-1
rod FWHM in units of 2pi/a = 0.0695
2pi/a = 15.514 nm^-1
lattice sum D= 3.0 nm: FWHM=2.1185 nm^-1, FWHM*D=6.356
lattice sum D= 6.0 nm: FWHM=1.0704 nm^-1, FWHM*D=6.423
lattice sum D=12.0 nm: FWHM=0.5409 nm^-1, FWHM*D=6.491
first dark ring radius = 1.277 nm^-1
share inside dark ring, lattice sum = 0.838
share inside dark ring, formula = 0.838
equivalent rod cross-section = 1.396 nm^-2
1 layer(s): geometric I(110)/I(111) = 1.000
2 layer(s): geometric I(110)/I(111) = 0.000
3 layer(s): geometric I(110)/I(111) = 0.111
|q| at (1 1 0) = 21.940 nm^-1
peak at (1 1 0), static = 441.2 electrons^2 per atom
zone mean, same |df|^2 = 1.264 electrons^2 per atom
rms thermal displacement = 0.010 nm
inward shift of adjacent planes = 0.020 nm
decay length of shift = 3.0 nm
Rod (1 1 l): f in electrons; T = thermal intensity factor;
R = intensity with displacements / chemical intensity
l=0.0 fAl=9.57 fCu=24.51 df^2=223.1 T=0.953 R=1.000
l=0.5 fAl=9.39 fCu=24.12 df^2=217.0 T=0.947 R=0.814
l=0.8 fAl=9.14 fCu=23.55 df^2=207.6 T=0.938 R=0.250
l=1.2 fAl=8.74 fCu=22.49 df^2=189.2 T=0.921 R=3.124
l=1.5 fAl=8.41 fCu=21.54 df^2=172.4 T=0.903 R=1.885
l=2.0 fAl=7.85 fCu=19.79 df^2=142.5 T=0.866 R=1.278
excluded separations / M = 3.854
peak loss by exclusion = 2.18 %
other orientation at (1 1 0) / peak = 2.1e-04
trial occupancy p = 0.80
coherent rod factor p^2 = 0.640
flat part / rod peak = 7.2e-04
spread of ln D = 0.30
apparent D from FWHM = 8.84 nm
apparent D from area rule = 7.86 nm
\end{verbatim}
